# Diamond growth habit and the fastest-growth direction

A diamond crystal bounded by {100} and {111} facets has a growth shape set by one number,

$$\alpha=\sqrt3\,\frac{v_{100}}{v_{111}},$$

where $v_{100}$ and $v_{111}$ are the speeds of the two facet types along their own normals. This page derives the shape for every $\alpha>0$, finds the direction in which the crystal extends fastest, and connects that direction to the texture of a film.

## Premises and conventions

1. The crystal starts from a point seed at time $t=0$. The seed is the origin, and the coordinate axes lie along the cubic axes.
2. The bounding planes are the six {100} planes and the eight {111} planes. Symmetry-equivalent planes have equal speeds, and both speeds are positive and constant in time.
3. The crystal is untwinned and grows without obstruction until neighbouring grains are introduced below.
4. At time $t$ the crystal consists of all points that lie behind every bounding plane.

Square brackets denote a direction by its components along the cubic axes. The components may be any real numbers, and a common positive factor does not change the direction.

## The shape in reduced coordinates

A plane with unit normal $\mathbf n$ and speed $v$ is at distance $vt$ from the seed, so the points behind it satisfy $\mathbf n\cdot\mathbf r\le vt$.

The {100} normals are $\pm$ the unit vectors along the axes. Their six conditions are

$$|x|\le v_{100}t,\qquad |y|\le v_{100}t,\qquad |z|\le v_{100}t.$$

The {111} normals are $(\pm1,\pm1,\pm1)/\sqrt3$. For a given point, the strictest of the eight conditions is the one whose signs match those of the coordinates. Together they are therefore equivalent to

$$|x|+|y|+|z|\le\sqrt3\,v_{111}t.$$

Divide all lengths by $v_{100}t$ and write $(X,Y,Z)=(x,y,z)/(v_{100}t)$. The crystal becomes a fixed body $P$:

$$|X|,|Y|,|Z|\le1,\qquad |X|+|Y|+|Z|\le s,$$

$$s=\frac{\sqrt3\,v_{111}}{v_{100}}=\frac{3}{\alpha}.$$

The last equality follows from $v_{111}/v_{100}=\sqrt3/\alpha$. Since $P$ does not depend on time, the crystal keeps its shape and its size grows in proportion to $t$.

## Which facets are present

**Cube, $\alpha\le1$.** Here $s\ge3$. The three cube conditions already give $|X|+|Y|+|Z|\le3\le s$, so the {111} conditions remove nothing. The shape is a cube.

**Octahedron, $\alpha\ge3$.** Here $s\le1$. Each coordinate satisfies $|X|\le|X|+|Y|+|Z|\le s\le1$, and likewise for $Y$ and $Z$. The {100} conditions remove nothing, and the shape is an octahedron.

**Both facet types, $1<\alpha<3$.** Here $1<s<3$.

- The point $(1,0,0)$ lies on the plane $X=1$ and satisfies all other conditions strictly. A small patch of that plane around the point therefore belongs to the surface.
- The point $(s/3,s/3,s/3)$ lies on the plane $X+Y+Z=s$ and also satisfies all other conditions strictly, because $0<s/3<1$. A patch of that plane belongs to the surface too.

By symmetry, all six {100} facets and all eight {111} facets are present.

## What "fastest direction" means

Along a unit vector $\mathbf u$, the surface of $P$ lies at the distance

$$\rho(\mathbf u)=\min\left(\frac{1}{\max_i|u_i|},\ \frac{s}{\sum_i|u_i|}\right),$$

because $\rho\mathbf u$ must satisfy both kinds of condition. The corresponding point of the real crystal moves outward at speed $v_{100}\,\rho(\mathbf u)$. The fastest direction thus points to the part of $P$ farthest from the origin, and the task is to maximise $X^2+Y^2+Z^2$ over $P$.

Changing signs or permuting coordinates leaves both $P$ and this sum unchanged. It is enough to consider

$$X\ge Y\ge Z\ge0,\qquad X\le1,\qquad X+Y+Z\le s.$$

Each direction found below stands for its whole family of symmetry-equivalent directions.

## Finding the farthest point

### The two end ranges

For the cube, $X^2+Y^2+Z^2\le3$, with equality at $(1,1,1)$. The fastest direction is [111], with speed $\sqrt3\,v_{100}$.

For the octahedron, the coordinates are non-negative, so

$$X^2+Y^2+Z^2\le(X+Y+Z)^2\le s^2.$$

Equality requires all products of two different coordinates to vanish and the sum to equal $s$. In the chosen order this gives $(s,0,0)$. The fastest direction is [100], with speed $s\,v_{100}=\sqrt3\,v_{111}$.

### Range $1<\alpha\le3/2$

Set $\sigma=s-2$, so that $0\le\sigma<1$. Expanding the products verifies the identity

$$\begin{aligned}
2+\sigma^2-(X^2+Y^2+Z^2)={}&(1-X)(1+X-\sigma-Z)\\
&+(1-Y)(1+Y-\sigma-Z)\\
&+(s-X-Y-Z)(\sigma+Z).
\end{aligned}$$

A direct way to see it is to write the left side as

$$(1-X)(1+X)+(1-Y)(1+Y)+(\sigma-Z)(\sigma+Z)$$

and to substitute

$$\sigma-Z=(s-X-Y-Z)-(1-X)-(1-Y).$$

Every factor on the right of the identity is non-negative. In particular, $X\ge Z$ and $Y\ge Z$ give

$$1+X-\sigma-Z\ge1-\sigma>0,\qquad 1+Y-\sigma-Z\ge1-\sigma>0.$$

Hence $X^2+Y^2+Z^2\le2+\sigma^2$. Equality forces $X=Y=1$, and the left side then reduces to $\sigma^2-Z^2=0$, so $Z=\sigma$. The point $(1,1,\sigma)$ satisfies all the conditions and is the corner where $X=1$, $Y=1$ and $X+Y+Z=s$ meet. Therefore

$$\text{fastest direction}=\left[1,\,1,\,\frac3\alpha-2\right],$$

$$V=v_{100}\sqrt{2+\left(\frac3\alpha-2\right)^2}.$$

### Range $3/2<\alpha<3$

Set $\tau=s-1$, so that $0<\tau<1$. The corresponding identity is

$$\begin{aligned}
1+\tau^2-(X^2+Y^2+Z^2)={}&(1-X)(1+X-\tau-Y)\\
&+Z(\tau+Y-Z)\\
&+(s-X-Y-Z)(\tau+Y).
\end{aligned}$$

It follows from writing the left side as $(1-X)(1+X)+(\tau-Y)(\tau+Y)-Z^2$ and substituting

$$\tau-Y=(s-X-Y-Z)-(1-X)+Z.$$

Again all factors on the right are non-negative, because $X\ge Y\ge Z\ge0$ gives

$$1+X-\tau-Y\ge1-\tau>0,\qquad \tau+Y-Z\ge\tau>0.$$

Equality forces $X=1$ and $Z=0$. The left side then becomes $\tau^2-Y^2=0$, so $Y=\tau$. The point $(1,\tau,0)$ satisfies all the conditions, and therefore

$$\text{fastest direction}=\left[1,\,\frac3\alpha-1,\,0\right],$$

$$V=v_{100}\sqrt{1+\left(\frac3\alpha-1\right)^2}.$$

### Summary

| Range | Shape | Fastest direction |
|---|---|---|
| $\alpha\le1$ | cube | $[1,1,1]$ |
| $1\le\alpha\le3/2$ | cube with cut corners for $\alpha>1$ | $[1,1,3/\alpha-2]$ |
| $3/2\le\alpha\le3$ | both facet types for $\alpha<3$ | $[1,3/\alpha-1,0]$ |
| $\alpha\ge3$ | octahedron | $[1,0,0]$ |

The expressions agree at the shared endpoints: they give [111] at $\alpha=1$, [110] at $\alpha=3/2$ and [100] at $\alpha=3$.

## From one crystal to film texture

Now let many point seeds lie on a flat substrate and start growing together, with the same $v_{100}$ and $v_{111}$. Three further premises apply:

- An occupied point stays with its grain.
- A tip advances at its free speed while its immediate surroundings ahead are unoccupied, and it stops when its path meets another grain.
- Some grains are *aligned*, meaning that a fastest direction lies along the film normal.

**An aligned tip is not overtaken.** At time $t$ it is at height $Vt$ above its seed. Another grain, with its seed at lateral distance $d>0$, extends no farther than $Vt$ from that seed. The distance from that seed to the aligned tip is $\sqrt{d^2+V^2t^2}>Vt$. The tip is therefore still free, and it leaves a column of its own grain along the normal.

**A tilted tip is blocked.** Let the fastest tip of another grain make an angle $\theta$ with the normal, where $0<\theta<90^\circ$, and let an aligned seed lie at distance $d$ in the direction of its lateral motion. If nothing stops the tilted tip earlier, it passes above the aligned seed when $Vt\sin\theta=d$. Its height is then

$$h=Vt\cos\theta=d\cot\theta.$$

The aligned tip passed this height at the earlier time $t\cos\theta$, so the point is already occupied. The tilted tip stops at or below $h=d\cot\theta$.

If every tilted tip has an aligned seed in its path, the tips that persist through this selection have their fastest direction along the film normal. This direction is the texture axis of the model film.

## How far the axis tilts from ⟨110⟩

Let $\delta$ be the angle between the fastest direction and the nearest ⟨110⟩ direction. For ordered components $X\ge Y\ge Z\ge0$, the largest scalar product with a ⟨110⟩ unit vector is $(X+Y)/\sqrt2$, so the nearest one is [110].

For $1\le\alpha\le3/2$, the vector $(1,1,\sigma)$ has component $\sqrt2$ along [110] and component $\sigma$ perpendicular to it:

$$\tan\delta=\frac{1}{\sqrt2}\left(\frac3\alpha-2\right).$$

For $3/2\le\alpha\le3$, the vector $(1,\tau,0)$ has components $(1+\tau)/\sqrt2$ and $(1-\tau)/\sqrt2$ along and perpendicular to [110]. With $1+\tau=3/\alpha$,

$$\tan\delta=\frac{1-\tau}{1+\tau}=\frac{2\alpha}{3}-1.$$

The first branch tilts towards [111] and the second towards [100].

## Numerical illustration: a film with near-110 texture

Take a model diamond film with $\alpha$ = 1.5 and an assumed {111} facet speed of 0.3 nm/s. The definition of $\alpha$ gives

$$v_{100}=\frac{\alpha\,v_{111}}{\sqrt3},$$

which is 0.260 nm/s. Since $3/\alpha-2=0$, the fastest direction is [110], and its speed $V=\sqrt2\,v_{100}$ is 0.367 nm/s. After a growth time of 20000 s, an aligned tip is 7350 nm above the substrate.

Consider a grain whose fastest tip has an assumed tilt of 10° from the normal, with an aligned seed at an assumed distance of 500 nm in its path. Its tip stops at or below $d\cot\theta$, which is 2840 nm. If nothing stopped it earlier, the tilted tip would pass above the aligned seed at the time $d/(V\sin\theta)$, which is 7840 s. This is less than the growth time, so the blocking takes place within the growth time.

To see how the texture responds to $\alpha$, compare two films grown at assumed constant values on either side of $3/2$. At $\alpha$ = 1.45 the texture axis is tilted from ⟨110⟩ by 2.79° towards ⟨111⟩. At $\alpha$ = 1.55 it is tilted by 1.91° towards ⟨100⟩. The model film has an exact ⟨110⟩ axis at $\alpha=3/2$ and a near-⟨110⟩ axis at these two neighbouring values.